# Which permittivity sets the capacitance of a tilted uniaxial film?: a numerical check

```python
# Result under test: a uniaxial film with tilted axis between wide parallel
# electrodes has C/A = eps0*eps_nn/d, eps_nn = n.eps.n (n = film normal),
# because the in-plane electric field vanishes.  The rival value
# eps_inv = 1/(n.eps^-1.n) needs vanishing in-plane displacement instead.
# par, perp: relative permittivity along / across the optic axis;
# theta: angle between axis and normal; d: film thickness; z is the normal.
import numpy as np
from scipy import constants as sc
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

NORMAL = np.array([0.0, 0.0, 1.0])


def tensor(par, perp, theta, azimuth=0.0):
    axis = np.array([np.sin(theta) * np.cos(azimuth),
                     np.sin(theta) * np.sin(azimuth), np.cos(theta)])
    return perp * np.eye(3) + (par - perp) * np.outer(axis, axis)


def inverse_rule(eps):
    return 1.0 / np.linalg.inv(eps)[2, 2]


def solve_film(width, nx, heights, exx, exz, ezz, periodic=False):
    """Bilinear finite elements for div(eps grad phi)=0, unit voltage.
    Sides carry no flux unless periodic. Returns C/(eps0*depth) and phi."""
    heights = np.asarray(heights, float)
    nz = len(heights)
    hx = width / nx
    hz = heights[:, None] * np.ones((nz, nx))
    exx, exz, ezz = [np.broadcast_to(e, (nz, nx)) for e in (exx, exz, ezz)]
    stiff = np.array([[1.0, -1.0], [-1.0, 1.0]])
    mass = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
    grad = np.array([[-0.5, -0.5], [0.5, 0.5]])
    cross = np.kron(grad.T, grad) + np.kron(grad, grad.T)
    element = ((exx * hz / hx)[..., None, None] * np.kron(mass, stiff)
               + (ezz * hx / hz)[..., None, None] * np.kron(stiff, mass)
               + exz[..., None, None] * cross)
    ncol = nx if periodic else nx + 1
    row, col = np.meshgrid(np.arange(nz), np.arange(nx), indexing="ij")
    right = (col + 1) % ncol
    nodes = np.stack([row * ncol + col, row * ncol + right,
                      (row + 1) * ncol + col, (row + 1) * ncol + right], -1)
    i = np.broadcast_to(nodes[..., :, None], element.shape).ravel()
    j = np.broadcast_to(nodes[..., None, :], element.shape).ravel()
    size = (nz + 1) * ncol
    matrix = coo_matrix((element.ravel(), (i, j)), shape=(size, size)).tocsr()
    phi = np.zeros(size)
    phi[nz * ncol:] = 1.0
    free = np.arange(ncol, nz * ncol)
    load = -(matrix @ phi)[free]
    phi[free] = spsolve(matrix[free][:, free].tocsc(), load)
    return phi @ (matrix @ phi), phi.reshape(nz + 1, ncol)


def relaxed_permittivity(eps_static, eps_elec, open_sides):
    """Minimise energy at unit plate charge over electronic and ionic P."""
    inv_e = np.linalg.inv(eps_elec - np.eye(3))
    inv_i = np.linalg.inv(eps_static - eps_elec)
    field = np.eye(3) if open_sides else np.outer(NORMAL, NORMAL)
    hessian = np.block([[inv_e + field, field], [field, inv_i + field]])
    force = np.concatenate([NORMAL, NORMAL])
    energy = 0.5 - 0.5 * force @ np.linalg.solve(hessian, force)
    return 0.5 / energy


def screened_capacitance(thickness, eps_film, length, background):
    """C/(A*eps0) in 1/nm with Thomas-Fermi electrodes, discretised."""
    cells = 480
    h = length / 40
    n = cells + 1
    matrix = np.zeros((2 * n, 2 * n))
    load = np.zeros(2 * n)
    for k in range(2 * n - 1):
        g = eps_film / thickness if k == cells else background / h
        matrix[k:k + 2, k:k + 2] += g * np.array([[1, -1], [-1, 1]])
    weight = np.full(n, background * h / length**2)
    weight[[0, -1]] *= 0.5
    matrix[np.diag_indices(2 * n)] += np.concatenate([weight, weight])
    load[n:] = weight
    phi = np.linalg.solve(matrix, load)
    return eps_film / thickness * (phi[n] - phi[n - 1])


def log10_tunnel(thickness_nm, barrier_ev, drop_ev, mass_ratio):
    """WKB transparency of a barrier falling linearly by drop_ev."""
    low = barrier_ev - drop_ev
    mean_root = 2 / 3 * (barrier_ev**1.5 - low**1.5) / drop_ev
    kappa = np.sqrt(2 * mass_ratio * sc.m_e * sc.e) / sc.hbar * mean_root
    return -2 * kappa * thickness_nm * 1e-9 / np.log(10)


# Inputs: rough values in the regime of rutile TiO2, and chosen geometry
par, perp, par_el, perp_el = 170.0, 90.0, 8.0, 7.0
theta = np.radians(45.0)
d, volt, temp, plate_um = 20.0, 0.5, 300.0, 10.0
t_ox, eps_ox = 0.7, 3.9
eps = tensor(par, perp, theta)
eps_el = tensor(par_el, perp_el, theta)
exx, exz, nn = eps[0, 0], eps[0, 2], eps[2, 2]
inv = inverse_rule(eps)
gap = nn - inv

# Energy relaxation and the size of the discrepancy, general orientations
for deg in (0, 20, 45, 70, 90):
    a = np.radians(deg)
    full, elec = tensor(par, perp, a, 0.7), tensor(par_el, perp_el, a, 0.7)
    formula = par * np.cos(a)**2 + perp * np.sin(a)**2
    assert abs(relaxed_permittivity(full, elec, False) / formula - 1) < 1e-9
    excess = (np.sin(a) * np.cos(a) * (par - perp))**2 / (par * perp)
    open_value = relaxed_permittivity(full, elec, True)
    assert abs(open_value * (1 + excess) / formula - 1) < 1e-9
    assert abs(open_value / inverse_rule(full) - 1) < 1e-9

# Field solution for films of finite width with flux-free sides
aspects = (0.05, 0.2, 1.0, 5.0, 20.0)
effective, mesh_change = [], 0.0
for w in aspects:
    values = []
    for n in (16, 32):
        h = min(w, 1.0) / n
        nx, nz = round(w / h), round(1 / h)
        cap, phi = solve_film(w, nx, np.full(nz, 1 / nz), exx, exz, nn)
        values.append(cap / w)
    mesh_change = max(mesh_change, abs(values[1] / values[0] - 1))
    effective.append(values[1])
    assert inv < values[1] < nn
    r, c = nz // 2, nx // 2
    slope_x = (phi[r, c + 1] - phi[r, c - 1]) / (2 * w / nx)
    slope_z = (phi[r + 1, c] - phi[r - 1, c]) * nz / 2
    if w == aspects[0]:
        pillar_ratio = slope_x / slope_z
    if w == aspects[-1]:
        wide_ratio = slope_x / slope_z
assert mesh_change < 1e-3          # corner singularities limit the mesh
assert (effective[0] - inv) / gap < 0.05
assert (nn - effective[-1]) / gap < 0.05
assert abs(wide_ratio) < 1e-6
assert abs(pillar_ratio + exz / exx) < 1e-3

# Periodic mirror twins behave as one grain with flux-free sides
signs = np.where(np.arange(64) < 32, 1.0, -1.0)[None, :]
twin, _ = solve_film(2.0, 64, np.full(32, 1 / 32), exx, exz * signs, nn, True)
assert abs(twin / 2 / effective[2] - 1) < 1e-8

# Film on oxide: growth of C with width removes the edges
rows = np.array([1.0] * 20 + [t_ox])[:, None]
is_film = np.arange(21)[:, None] < 20
layers = [np.where(is_film, f, o) for f, o in
          ((exx, eps_ox), (exz, 0.0), (nn, eps_ox))]
caps = [solve_film(w, w, rows[:, 0], *layers)[0] for w in (320, 480)]
stack_numeric = (caps[1] - caps[0]) / 160
stack = 1 / (d / nn + t_ox / eps_ox)
stack_wrong = 1 / (d / inv + t_ox / eps_ox)
assert abs(stack_numeric / stack - 1) < 1e-4
assert abs(stack_numeric / stack_wrong - 1) > 1e-2

# Electrode screening: series term, and recovery of eps_nn from the slope
screen, background = 0.05, 1.0
c20 = screened_capacitance(d, nn, screen, background)
c40 = screened_capacitance(2 * d, nn, screen, background)
assert abs(1 / c20 / (d / nn + 2 * screen / background) - 1) < 1e-3
from_slope = d / (1 / c40 - 1 / c20)
assert abs(from_slope / nn - 1) < 1e-3

# Worked example in engineering units
unit = sc.epsilon_0 * 1e9 * 100    # (1/nm) -> uF/cm^2
field = volt / d * 10              # MV/cm
cap_true, cap_wrong = unit * nn / d, unit * inv / d
false_field = -exz / exx * field
false_volt = abs(false_field) * 1e8 * plate_um * 1e-6
misread = np.cos(theta)**2 / (1 / nn - np.sin(theta)**2 / perp)
d_vector = eps @ NORMAL
assert abs(d_vector @ np.linalg.solve(eps, d_vector) / nn - 1) < 1e-12
check = 1 / (np.cos(theta)**2 / misread + np.sin(theta)**2 / perp)
assert abs(check / nn - 1) < 1e-12

# Neglected effects, from rough inputs
edge_coeff = (nn - effective[-1]) * aspects[-1] / gap
edge_loss = edge_coeff * gap / nn * d / (plate_um * 1000)
spread = [tensor(par, perp, theta + s * np.radians(5))[2, 2] / nn - 1
          for s in (-1, 1)]
barrier, breakdown, warm, coeff = 1.0, 1.0, 60.0, -1e-3
lowering = np.sqrt(sc.e * field * 1e8
                   / (4 * np.pi * sc.epsilon_0 * eps_el[2, 2]))
richardson = 4 * np.pi * sc.m_e * sc.k**2 * sc.e / sc.h**3
leak = richardson * temp**2 * 1e-4 * np.exp(
    -(barrier - lowering) * sc.e / (sc.k * temp))
freq = 1e5
displacement = 2 * np.pi * freq * cap_true * 1e-6 * volt
ox_drop = volt * stack * t_ox / eps_ox
centroid, eps_si = 1.0, 11.7
with_si = 1 / (1 / stack + centroid / eps_si)

print(f"static permittivity along, across axis: {par:.0f}, {perp:.0f}")
print(f"electronic part along, across axis: {par_el:.0f}, {perp_el:.0f}")
print(f"tilt {np.degrees(theta):.0f} deg, film {d:.0f} nm, bias {volt} V")
print(f"temperature {temp:.0f} K, electrode width {plate_um:.0f} um")
print(f"eps_xx {exx:.1f}, eps_xz {exz:.1f}, eps_nn {nn:.1f}")
print(f"inverse-tensor value {inv:.2f}")
print(f"eps_nn / inverse value: {nn / inv:.4f}")
print(f"eps_nn electronic {eps_el[2, 2]:.2f}, ionic {nn-eps_el[2, 2]:.2f}")
for deg in (0, 30, 45, 60, 90):
    e = tensor(par, perp, np.radians(deg))
    print(f"tilt {deg} deg: eps_nn {e[2, 2]:.1f}, inverse {inverse_rule(e):.1f}")
print(f"capacitance, correct: {cap_true:.3f} uF/cm2")
print(f"capacitance, inverse rule: {cap_wrong:.3f} uF/cm2")
print(f"inverse-rule error: {100 * (inv / nn - 1):.1f} %")
print(f"normal field: {field:.3f} MV/cm")
print(f"plate charge D_z: {cap_true * volt:.3f} uC/cm2")
print(f"in-plane D_x: {unit * exz / d * volt:.3f} uC/cm2")
print(f"false in-plane field: {false_field:.4f} MV/cm")
print(f"false voltage along electrode: {false_volt:.1f} V")
print(f"axial permittivity misread by inverse rule: {misread:.1f}")
for w, value in zip(aspects, effective):
    print(f"grain width/thickness {w:g}: effective permittivity {value:.1f}")
print(f"largest mesh change: {100 * mesh_change:.3f} %")
print(f"E_x/E_z mid-pillar, width/thickness 0.05: {pillar_ratio:.4f}")
print(f"|E_x/E_z| mid-film, width/thickness 20: {abs(wide_ratio):.1e}")
print(f"twinned film, width/thickness 1: {twin / 2:.1f}")
print(f"SiO2 layer: {t_ox} nm, permittivity {eps_ox}")
print(f"film+SiO2, correct: {unit * stack:.3f} uF/cm2")
print(f"film+SiO2, field solution: {unit * stack_numeric:.3f} uF/cm2")
print(f"film+SiO2, inverse rule: {unit * stack_wrong:.3f} uF/cm2")
print(f"film+SiO2, inverse-rule error: {100*(stack_wrong/stack-1):.1f} %")
print("Neglected effects (rough inputs):")
print(f"screening length {screen} nm, electrode background {background:.0f}")
print(f"screening changes C by {100 * (c20 * d / nn - 1):.1f} %")
print(f"eps_nn from slope, 20 and 40 nm films: {from_slope:.1f}")
print(f"tilt -5, +5 deg: {100*spread[0]:.1f}, {100*spread[1]:.1f} %")
print(f"edge loss at full electrode width: {100 * edge_loss:.4f} %")
print(f"warming {warm:.0f} K at {100*coeff:.1f} %/K: {100*warm*coeff:.0f} %")
print(f"field / breakdown field of {breakdown:.0f} MV/cm: {field/breakdown:.2f}")
print(f"barrier {barrier:.1f} eV, Schottky lowering {lowering:.3f} eV")
print(f"thermionic leakage: {leak:.1e} A/cm2")
print(f"displacement current at {freq/1e3:.0f} kHz: {displacement:.2f} A/cm2")
print(f"log10 film tunnelling (mass 0.5): "
      f"{log10_tunnel(d, barrier, volt, 0.5):.0f}")
print(f"SiO2 field in stack: {ox_drop / t_ox * 10:.2f} MV/cm")
print(f"log10 SiO2 tunnelling (3.1 eV, mass 0.5): "
      f"{log10_tunnel(t_ox, 3.1, ox_drop, 0.5):.1f}")
print(f"Si charge centroid {centroid:.0f} nm, permittivity {eps_si}")
print(f"Si centroid changes stack C by {100 * (with_si / stack - 1):.1f} %")
print("verified")
```

Printed output:

```
static permittivity along, across axis: 170, 90
electronic part along, across axis: 8, 7
tilt 45 deg, film 20 nm, bias 0.5 V
temperature 300 K, electrode width 10 um
eps_xx 130.0, eps_xz 40.0, eps_nn 130.0
inverse-tensor value 117.69
eps_nn / inverse value: 1.1046
eps_nn electronic 7.50, ionic 122.50
tilt 0 deg: eps_nn 170.0, inverse 170.0
tilt 30 deg: eps_nn 150.0, inverse 139.1
tilt 45 deg: eps_nn 130.0, inverse 117.7
tilt 60 deg: eps_nn 110.0, inverse 102.0
tilt 90 deg: eps_nn 90.0, inverse 90.0
capacitance, correct: 5.755 uF/cm2
capacitance, inverse rule: 5.210 uF/cm2
inverse-rule error: -9.5 %
normal field: 0.250 MV/cm
plate charge D_z: 2.878 uC/cm2
in-plane D_x: 0.885 uC/cm2
false in-plane field: -0.0769 MV/cm
false voltage along electrode: 76.9 V
axial permittivity misread by inverse rule: 234.0
grain width/thickness 0.05: effective permittivity 118.0
grain width/thickness 0.2: effective permittivity 118.9
grain width/thickness 1: effective permittivity 123.7
grain width/thickness 5: effective permittivity 128.6
grain width/thickness 20: effective permittivity 129.7
largest mesh change: 0.031 %
E_x/E_z mid-pillar, width/thickness 0.05: -0.3077
|E_x/E_z| mid-film, width/thickness 20: 8.0e-15
twinned film, width/thickness 1: 123.7
SiO2 layer: 0.7 nm, permittivity 3.9
film+SiO2, correct: 2.656 uF/cm2
film+SiO2, field solution: 2.656 uF/cm2
film+SiO2, inverse rule: 2.534 uF/cm2
film+SiO2, inverse-rule error: -4.6 %
Neglected effects (rough inputs):
screening length 0.05 nm, electrode background 1
screening changes C by -39.4 %
eps_nn from slope, 20 and 40 nm films: 130.0
tilt -5, +5 deg: 5.3, -5.3 %
edge loss at full electrode width: 0.0105 %
warming 60 K at -0.1 %/K: -6 %
field / breakdown field of 1 MV/cm: 0.25
barrier 1.0 eV, Schottky lowering 0.069 eV
thermionic leakage: 2.5e-09 A/cm2
displacement current at 100 kHz: 1.81 A/cm2
log10 film tunnelling (mass 0.5): -54
SiO2 field in stack: 3.85 MV/cm
log10 SiO2 tunnelling (3.1 eV, mass 0.5): -3.8
Si charge centroid 1 nm, permittivity 11.7
Si centroid changes stack C by -20.4 %
verified
```
